**Sensitivity of modulated thermoreflectance to interface resistance**

For a heated film of areal heat capacity c on a substrate of effusivity e, behind an interface resistance R, the program examines the sensitivity S = ∂ln θ/∂ln R of the surface temperature per unit flux, θ, at angular frequency ω. It asserts that a finite-volume solution of the heat equation reproduces the ω^(-1/2) substrate impedance and the formula for S. On random parameters it asserts the bound |S| ≤ min(Re√ω, Re²/c, 1/(ωcR), 1). Further assertions cover the positive phase peak of a weak interface, the equivalence of a small R to missing film heat capacity Re², the layered-film response and the average over Gaussian beams. For an 80 nm aluminium film with G = 200 MW/(m² K), the output gives a phase sensitivity at 10 MHz of 9.8 mrad per unit ln R on silica and 113 mrad on sapphire. For silica it also shows that film conduction, a 1% error in film heat capacity and steady heating each shift the phase by between 2 and 6 milliradians, a sizeable fraction of the interface signal. Material properties are rough typical values, and the apparent changes of R are linearised.

## Check in Python

```python
"""
Result under test: a heated metal film on a half-space, separated by an
interface resistance R, has surface temperature per unit heat flux
    theta = Z_L / (1 + i w c Z_L),   Z_L = R + 1/(e sqrt(i w)),
and sensitivity S = d ln(theta)/d ln(R) = R / (Z_L (1 + i w c Z_L)), with
    |S| <= min(R e sqrt(w), R e^2/c, 1/(w c R), 1).
Symbols: w angular frequency, c film heat capacity per area, e substrate
effusivity sqrt(k C), k conductivity, C heat capacity per volume.
Re S: fractional amplitude change; Im S: phase change in radians per ln R.
All internal quantities are in SI units.
"""
import numpy as np
from scipy.linalg import solve_banded
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

# Rough typical properties near room temperature
FILM_H, FILM_K, FILM_C = 80e-9, 200.0, 2.4e6        # aluminium film
SUBSTRATES = {"silica": (1.4, 1.65e6), "sapphire": (35.0, 3.1e6)}
R_INT = 1 / 200e6
SPOT = 30e-6
POWER = 3e-3
T_ROOM = 300.0
C_AREA = FILM_C * FILM_H
ISOTHERMAL = 1e30        # film conductivity that makes the film isothermal


def effusivity(sub):
    return np.sqrt(sub[0] * sub[1])


def film_temperature(omega, R, c, e):
    load = R + 1 / (e * np.sqrt(1j * omega))
    return load / (1 + 1j * omega * c * load)


def sensitivity(omega, R, c, e):
    load = R + 1 / (e * np.sqrt(1j * omega))
    return R / (load * (1 + 1j * omega * c * load))


def grid_temperature(omega, R, sub, h=FILM_H, k_f=ISOTHERMAL, C_f=FILM_C,
                     n_film=1, q=0.0, grid_omega=None):
    """Finite-volume heat equation; q is the lateral wave number."""
    k_s, C_s = sub
    w_grid = omega if grid_omega is None else grid_omega
    depth = 1 / abs(np.sqrt(q**2 + 1j * w_grid * C_s / k_s))
    n_sub = 5000
    dz = np.r_[np.full(n_film, h / n_film), np.full(n_sub, 25 * depth / n_sub)]
    k = np.r_[np.full(n_film, k_f), np.full(n_sub, k_s)]
    C = np.r_[np.full(n_film, C_f), np.full(n_sub, C_s)]
    half = dz / (2 * k)
    link = half[:-1] + half[1:]
    link[n_film - 1] += R
    g = 1 / link
    bands = np.zeros((3, dz.size), complex)
    bands[1] = (1j * omega * C + k * q**2) * dz
    bands[1, :-1] += g
    bands[1, 1:] += g
    bands[0, 1:] = -g
    bands[2, :-1] = -g
    source = np.zeros(dz.size, complex)
    source[0] = 1.0
    return solve_banded((1, 1), bands, source)[0] + half[0]


def layered_temperature(omega, R, sub, q):
    """Surface response with heat conduction inside the film resolved."""
    k_s, C_s = sub
    load = R + 1 / (k_s * np.sqrt(q**2 + 1j * omega * C_s / k_s))
    gamma = np.sqrt(q**2 + 1j * omega * FILM_C / FILM_K)
    t = np.tanh(gamma * FILM_H)
    return (load + t / (FILM_K * gamma)) / (1 + FILM_K * gamma * t * load)


NODES, WEIGHTS = np.polynomial.legendre.leggauss(400)
X = 6 * (NODES + 1)
BEAM_WEIGHT = 6 * WEIGHTS * 0.5 * X * np.exp(-X**2 / 4)


def beam_average(response):
    """Average over equal Gaussian pump and probe, per mean flux P/(pi w^2)."""
    return np.sum(BEAM_WEIGHT * response(X / SPOT))


def beam_temperature(omega, R, sub):
    return beam_average(lambda q: layered_temperature(omega, R, sub, q))


def phase_change(new, old):
    return np.angle(new / old)


silica = SUBSTRATES["silica"]
e_sil = effusivity(silica)

# Square-root law on one fixed grid, and the absolute impedance
w1 = 2 * np.pi * 1e6
z_low = grid_temperature(w1, 0.0, silica, C_f=0.0, grid_omega=2 * w1)
z_high = grid_temperature(4 * w1, 0.0, silica, C_f=0.0, grid_omega=2 * w1)
slope = np.log(abs(z_high / z_low)) / np.log(4)
assert abs(slope + 0.5) < 1e-3
assert abs(z_low * e_sil * np.sqrt(1j * w1) - 1) < 1e-3

# Response and sensitivity against the finite-volume solution
worst = 0.0
for sub in SUBSTRATES.values():
    for f in (1e6, 1e7, 1e8):
        w = 2 * np.pi * f
        e = effusivity(sub)
        t0 = grid_temperature(w, R_INT, sub)
        assert abs(t0 / film_temperature(w, R_INT, C_AREA, e) - 1) < 1e-3
        step = 0.01
        up = grid_temperature(w, R_INT * np.exp(step), sub)
        down = grid_temperature(w, R_INT * np.exp(-step), sub)
        s_grid = np.log(up / down) / (2 * step)
        worst = max(worst, abs(s_grid / sensitivity(w, R_INT, C_AREA, e) - 1))
assert worst < 1e-3

# Four upper bounds on random parameters
rng = np.random.default_rng(4)
w_r = 10 ** rng.uniform(3, 12, 20000)
R_r = 10 ** rng.uniform(-11, -6, 20000)
c_r = 10 ** rng.uniform(-3, 1, 20000)
e_r = 10 ** rng.uniform(2, 5, 20000)
bound = np.minimum.reduce([R_r * e_r * np.sqrt(w_r), R_r * e_r**2 / c_r,
                           1 / (w_r * c_r * R_r), np.ones(20000)])
bound_ratio = abs(sensitivity(w_r, R_r, c_r, e_r)) / bound
assert bound_ratio.max() <= 1 + 1e-10
assert bound_ratio.max() > 0.9        # the bounds are nearly attained

# Positive phase peak for a weak interface, located on the finite-volume solution
eps_small = 1e-3
R_small = eps_small * C_AREA / e_sil**2
w_corner = (e_sil / C_AREA) ** 2


def negative_phase_signal(log_ratio):
    w = w_corner * np.exp(log_ratio)
    return -phase_change(grid_temperature(w, R_small, silica),
                         grid_temperature(w, 0.0, silica)) / eps_small


peak = minimize_scalar(negative_phase_signal, bounds=(-3, 3), method="bounded")
assert abs(peak.x) < 0.02
assert abs(-peak.fun / ((np.sqrt(2) - 1) / 2) - 1) < 5e-3

# Interface acts as missing film heat capacity R e^2, up to order R^2
residual = []
for eps in (0.02, 0.01):
    true = grid_temperature(w_corner, eps * C_AREA / e_sil**2, silica)
    mimic = grid_temperature(w_corner, 0.0, silica, C_f=FILM_C * (1 - eps))
    residual.append(abs(true / mimic - 1))
order_ratio = residual[0] / residual[1]
assert abs(order_ratio - 4) < 0.15 and residual[0] < 1e-3

# Layered film formula with lateral conduction against the resolved grid
w10 = 2 * np.pi * 1e7
for q in (0.0, 2 / SPOT, 2e6):
    resolved = grid_temperature(w10, R_INT, silica, k_f=FILM_K, n_film=400, q=q)
    assert abs(resolved / layered_temperature(w10, R_INT, silica, q) - 1) < 1e-3

# Beam average: wave-number integral against real-space Green function
k_s, C_s = silica
w_cross = 4 * k_s / (np.pi * C_s * SPOT**2)


def half_space_average(omega):
    return beam_average(
        lambda q: 1 / (k_s * np.sqrt(q**2 + 1j * omega * C_s / k_s)))


a = SPOT * np.sqrt(1j * w_cross * C_s / k_s)
real = quad(lambda x: (np.exp(-x * x - a * x)).real, 0, 9)[0]
imag = quad(lambda x: (np.exp(-x * x - a * x)).imag, 0, 9)[0]
green = SPOT / k_s * (real + 1j * imag)
assert abs(half_space_average(w_cross) / green - 1) < 1e-4
z_static = half_space_average(0.0).real
assert abs(z_static / (np.sqrt(np.pi) * SPOT / (2 * k_s)) - 1) < 1e-6
w_fast = 1e5 * w_cross
assert abs(half_space_average(w_fast) * e_sil * np.sqrt(1j * w_fast) - 1) < 1e-3

# Worked example
print(f"film: thickness {FILM_H*1e9:.0f} nm, k {FILM_K:.0f} W/(m K), "
      f"C {FILM_C/1e6:.2f} MJ/(m3 K)")
print(f"film heat capacity per area c = {C_AREA:.3f} J/(m2 K)")
print(f"interface: G = {1e-6/R_INT:.0f} MW/(m2 K), R = {R_INT*1e9:.2f} m2 K/GW")
print(f"beam radius w = {SPOT*1e6:.0f} um")
print(f"grid test: log-log slope of substrate impedance = {slope:.4f}")
print(f"grid test: largest relative error of S = {worst:.1e}")
print(f"largest |S|/bound over random cases = {bound_ratio.max():.4f}")
print(f"weak-interface positive phase peak / epsilon: grid {-peak.fun:.4f}, "
      f"formula {(np.sqrt(2)-1)/2:.4f} rad")
print(f"missing-capacity residual ratio on halving R = {order_ratio:.3f}")
for name, sub in SUBSTRATES.items():
    e = effusivity(sub)
    eps = R_INT * e**2 / C_AREA
    print(f"{name}: k {sub[0]:.1f} W/(m K), C {sub[1]/1e6:.2f} MJ/(m3 K), "
          f"e {e:.0f} W s^0.5/(m2 K)")
    print(f"  epsilon = R e^2/c = {eps:.4f}; "
          f"equivalent missing film thickness = {eps*FILM_H*1e9:.2f} nm")
    print(f"  film corner frequency = {(e/C_AREA)**2/(2*np.pi)/1e6:.2f} MHz; "
          f"R = |Z_s| at {1/(R_INT*e)**2/(2*np.pi)/1e6:.1f} MHz")
    freqs = np.logspace(4, 11, 70001)
    s_scan = sensitivity(2 * np.pi * freqs, R_INT, C_AREA, e).imag
    best = np.argmax(s_scan)
    print(f"  positive phase-sensitivity peak = {1e3*s_scan[best]:.2f} mrad per ln R "
          f"at {freqs[best]/1e6:.2f} MHz")
    print(f"  weak-interface estimate of peak = "
          f"{1e3*eps*(np.sqrt(2)-1)/2:.2f} mrad per ln R")
    print("  f(MHz) |Zs|(m2K/GW) R/|Zs|   |S|    Re S   "
          "Im S(mrad) beam model(mrad)")
    for f in (1e5, 1e6, 1e7, 1e8):
        w = 2 * np.pi * f
        z = 1 / (e * np.sqrt(w))
        s = sensitivity(w, R_INT, C_AREA, e)
        d = 0.01
        full = phase_change(beam_temperature(w, R_INT * np.exp(d), sub),
                            beam_temperature(w, R_INT * np.exp(-d), sub)) / (2*d)
        print(f"  {f/1e6:6.1f} {z*1e9:11.2f} {R_INT/z:9.4f} {abs(s):7.4f} "
              f"{s.real:7.4f} {1e3*s.imag:9.2f} {1e3*full:12.2f}")
    base = film_temperature(w10, R_INT, C_AREA, e)
    doubled = film_temperature(w10, R_INT / 2, C_AREA, e)
    print(f"  10 MHz: phase {np.degrees(np.angle(base)):.3f} deg; change when "
          f"G doubles {1e3*phase_change(doubled, base):.2f} mrad")

# Size of neglected effects for the silica case at 10 MHz
base = film_temperature(w10, R_INT, C_AREA, e_sil)
phase_per_lnR = sensitivity(w10, R_INT, C_AREA, e_sil).imag
flat = layered_temperature(w10, R_INT, silica, 0.0)
beam = beam_temperature(w10, R_INT, silica)
rise = POWER / (np.pi * SPOT**2) * beam_temperature(0.0, R_INT, silica).real
e_hot = e_sil * np.sqrt(1 + rise / T_ROOM)
effects = {
    "film internal resistance": phase_change(flat, base),
    "lateral heat spreading": phase_change(beam, flat),
    "film heat capacity +1%": phase_change(
        film_temperature(w10, R_INT, 1.01 * C_AREA, e_sil), base),
    "steady heating, e^2 ~ T": phase_change(
        film_temperature(w10, R_INT, C_AREA, e_hot), base),
    "phase reading error": 1e-3,
}
print("silica, 10 MHz: phase shift and linearised apparent change of R")
for label, shift in effects.items():
    print(f"  {label}: {1e3*shift:.2f} mrad, {100*shift/phase_per_lnR:.1f} %")
print(f"mean absorbed power {POWER*1e3:.1f} mW gives probe-averaged steady rise {rise:.1f} K "
      f"above {T_ROOM:.0f} K")
depth10 = np.sqrt(2 * k_s / (C_s * w10))
print(f"silica penetration depth at 10 MHz = {depth10*1e9:.0f} nm")
print(f"silica beam-size crossover frequency = {w_cross/(2*np.pi):.0f} Hz")
print(f"silica zero-frequency impedance, no film = {z_static*1e9:.0f} m2 K/GW")
print("verified")
```

It prints:

```
film: thickness 80 nm, k 200 W/(m K), C 2.40 MJ/(m3 K)
film heat capacity per area c = 0.192 J/(m2 K)
interface: G = 200 MW/(m2 K), R = 5.00 m2 K/GW
beam radius w = 30 um
grid test: log-log slope of substrate impedance = -0.5000
grid test: largest relative error of S = 1.7e-05
largest |S|/bound over random cases = 1.0000
weak-interface positive phase peak / epsilon: grid 0.2067, formula 0.2071 rad
missing-capacity residual ratio on halving R = 3.991
silica: k 1.4 W/(m K), C 1.65 MJ/(m3 K), e 1520 W s^0.5/(m2 K)
  epsilon = R e^2/c = 0.0602; equivalent missing film thickness = 4.81 nm
  film corner frequency = 9.97 MHz; R = |Z_s| at 2755.9 MHz
  positive phase-sensitivity peak = 10.50 mrad per ln R at 4.77 MHz
  weak-interface estimate of peak = 12.46 mrad per ln R
  f(MHz) |Zs|(m2K/GW) R/|Zs|   |S|    Re S   Im S(mrad) beam model(mrad)
     0.1      830.05    0.0060  0.0056  0.0042      3.66         3.66
     1.0      262.48    0.0190  0.0151  0.0126      8.35         8.39
    10.0       83.00    0.0602  0.0308  0.0292      9.75         9.58
   100.0       26.25    0.1905  0.0387  0.0386     -2.05        -3.64
  10 MHz: phase -66.881 deg; change when G doubles -5.20 mrad
sapphire: k 35.0 W/(m K), C 3.10 MJ/(m3 K), e 10416 W s^0.5/(m2 K)
  epsilon = R e^2/c = 2.8255; equivalent missing film thickness = 226.04 nm
  film corner frequency = 468.43 MHz; R = |Z_s| at 58.7 MHz
  positive phase-sensitivity peak = 113.97 mrad per ln R at 8.05 MHz
  weak-interface estimate of peak = 585.18 mrad per ln R
  f(MHz) |Zs|(m2K/GW) R/|Zs|   |S|    Re S   Im S(mrad) beam model(mrad)
     0.1      121.11    0.0413  0.0397  0.0291     26.94        25.75
     1.0       38.30    0.1305  0.1152  0.0908     70.99        69.55
    10.0       12.11    0.4128  0.2794  0.2556    112.91       106.11
   100.0        3.83    1.3055  0.3777  0.3637   -102.01      -115.63
  10 MHz: phase -40.704 deg; change when G doubles -68.69 mrad
silica, 10 MHz: phase shift and linearised apparent change of R
  film internal resistance: 3.94 mrad, 40.4 %
  lateral heat spreading: 3.03 mrad, 31.1 %
  film heat capacity +1%: -2.18 mrad, -22.4 %
  steady heating, e^2 ~ T: 5.50 mrad, 56.4 %
  phase reading error: 1.00 mrad, 10.3 %
mean absorbed power 3.0 mW gives probe-averaged steady rise 14.8 K above 300 K
silica penetration depth at 10 MHz = 164 nm
silica beam-size crossover frequency = 191 Hz
silica zero-frequency impedance, no film = 18991 m2 K/GW
verified
```
